\section*{Correcting electrocaloric temperature changes from coarse-grained effective Hamiltonians}

\section{The argument under review}

A perovskite ferroelectric with five atoms per cell is described by an effective Hamiltonian. Three local-mode coordinates $\mathbf u$ per cell are kept, and the other twelve coordinates are relaxed to their energy minimum for each $\mathbf u$. A field is then applied slowly in molecular dynamics without a thermostat, and the kinetic temperature rises by 23 K. The argument runs: ``The model gives the correct polarization at every temperature and field. The simulation exchanges no heat with its surroundings. Its temperature rise is therefore the adiabatic electrocaloric effect of the crystal.''

Both premises can be true while the conclusion is false. The questions are what coarse graining preserves, what it removes, and how the removed part is restored.

\section{What coarse graining preserves}

I use atomic units, keep $k_B$, and take entropies and heat capacities per cell at fixed cell shape. The field $E$ acts along $z$ with force $F=ZE$ on the local mode of charge $Z$. Let the omitted coordinates $q_a$ enter at most quadratically, with constant stiffness $k_a$ and constant mass:
\begin{equation}
V=V_0(u)-Fu_z+\sum_a\left[\tfrac12k_aq_a^2-q_ag_a(u)\right].
\end{equation}
The functions $g_a(u)$ are arbitrary. Completing each square gives
\begin{equation}
\tfrac12k_aq_a^2-q_ag_a=\tfrac12k_a\left(q_a-\frac{g_a}{k_a}\right)^2-\frac{g_a^2}{2k_a}.
\end{equation}
The minimum over $q_a$ is at $q_a=g_a/k_a$, so relaxation produces
\begin{equation}
V_{\rm eff}(u)=V_0(u)-Fu_z-\sum_a\frac{g_a(u)^2}{2k_a}.
\end{equation}
At fixed $u$, shift the integration variable to $q_a'=q_a-g_a/k_a$. The Jacobian is one, and the remaining Gaussian contains neither $u$ nor $F$. With $\beta=1/(k_BT)$ and $\omega_a^2=k_a/m_a$, each omitted mode contributes
\begin{equation}
\int\frac{dp\,dq'}{2\pi}\,e^{-\beta(p^2/2m_a+k_aq'^2/2)}
=\frac1{2\pi}\sqrt{\frac{2\pi m_a}{\beta}}\sqrt{\frac{2\pi}{\beta k_a}}
=\frac{k_BT}{\omega_a}.
\end{equation}
Thus $Z_{\rm full}(T,F)=Z_{\rm eff}(T,F)\prod_a(k_BT/\omega_a)$. Since the second factor is independent of $F$, the full and effective models have the same classical equilibrium polarization and the same isothermal entropy change. This is the sound part of the argument.

The omitted factor still depends on temperature. Its free energy is $-k_BT\ln(k_BT/\omega_a)$, and minus its temperature derivative is
\begin{equation}
S_a=k_B\left[1+\ln\frac{k_BT}{\omega_a}\right],\qquad
C_a=T\frac{dS_a}{dT}=k_B.
\end{equation}
A mode can therefore be invisible in the polarization and still store heat.

Constant stiffness matters. If $k_a$ depends on $u$, the Gaussian integral leaves a factor $k_a(u)^{-1/2}$, which adds the temperature-dependent term $\frac12k_BT\ln k_a(u)$ to the effective potential. A quadrature test used one scalar cell at 400 K with $V_0=u^2+25u^4$, $g=2.7u+10u^2$ and $k=9$, in eV and \AA. Raising $F$ from zero to 0.090 eV/\AA\ left $Z_{\rm full}/Z_{\rm eff}$ unchanged to rounding error. With $k=9(1+10u^2)$ the ratio changed by $-0.53\%$.

\section{The temperature change}

Let $S_k(T,F)$ be the entropy of the kept modes, including their kinetic part, and let $n_o$ be the number of omitted modes, so that $C_o=n_ok_B$. Let $f$ be the free energy per cell and $m=\langle u_z\rangle$. From $df=-S\,dT-m\,dF$, equality of mixed derivatives gives $\partial S/\partial F=\partial m/\partial T$. A field change that is slow compared with relaxation and heat sharing conserves the total entropy:
\begin{equation}
0=dS=\frac{C_k+C_o}{T}\,dT+\frac{\partial m}{\partial T}\,dF,
\qquad
\frac{dT}{dF}=-\frac{T}{C_k+C_o}\frac{\partial m}{\partial T}.
\end{equation}
Here $C_k=T\,\partial S_k/\partial T$ at fixed $F$. The raw simulation has the same numerator but only $C_k$ in the denominator. For a small step from the same state,
\begin{equation}
\Delta T=\frac{C_k}{C_k+C_o}\,\Delta T_{\rm raw}.
\label{local}
\end{equation}
Replacing this factor by $3/15$ assumes in addition that $C_k=3k_B$.

For a finite change from $(T_1,F_1)$ to $(T_2,F_2)$, entropy conservation reads
\begin{equation}
S_k(T_2,F_2)+n_ok_B\ln T_2=S_k(T_1,F_1)+n_ok_B\ln T_1.
\label{balance}
\end{equation}
Subtract $S_k(T_1,F_2)+n_ok_B\ln T_1$ from both sides and write the temperature differences as integrals:
\begin{equation}
\int_{T_1}^{T_2}\frac{C_k(T,F_2)+C_o}{T}\,dT
=S_k(T_1,F_1)-S_k(T_1,F_2).
\label{integral}
\end{equation}
The right side is minus the isothermal entropy change. The heat capacity on the left belongs to the final field and is averaged over the interval actually crossed. The raw result follows by setting $n_o=0$. For a very large $n_o$ the temperature change tends to zero, because the omitted modes then act as a heat bath.

\section{A worked case}

Take a ring of local modes with energy
\begin{equation}
\sum_i\left[\tfrac12a u_i^2+b u_i^4-J\mathbf u_i\cdot\mathbf u_{i+1}-Fu_{i,z}\right],
\end{equation}
where $a=5$ eV/\AA$^2$, $J=4$ eV/\AA$^2$ and $b=25$ eV/\AA$^4$. The omitted modes form four triplets with stiffnesses 6, 9, 12 and 16 eV/\AA$^2$, coupled linearly to $\mathbf u$ with constants 1.8, 2.7, 3.6 and 4.8 eV/\AA$^2$. They lower the bare stiffness 8.87 to
\[
a=8.87-\left(\frac{1.8^2}{6}+\frac{2.7^2}{9}+\frac{3.6^2}{12}+\frac{4.8^2}{16}\right)=5.00\ \text{eV/\AA}^2.
\]

For the thermodynamics, write $-J\mathbf u\cdot\mathbf u'=\frac12J|\mathbf u-\mathbf u'|^2-\frac12J(u^2+u'^2)$. Each site belongs to two bonds, so its own energy becomes $v(\mathbf u)=\frac12(a-2J)u^2+bu^4-Fu_z$. The configurational integral of $N$ cells is then the trace of the $N$th power of the kernel
\begin{equation}
K(\mathbf u,\mathbf u')=\exp\left\{-\beta\left[\tfrac12v(\mathbf u)+\tfrac12v(\mathbf u')+\tfrac12J|\mathbf u-\mathbf u'|^2\right]\right\}.
\end{equation}
For large $N$ its largest eigenvalue $\lambda$ dominates, and the configurational free energy per cell is $-k_BT\ln\lambda$. Minus its temperature derivative, plus the kinetic term $\frac32k_B\ln T$, gives $S_k$ up to a constant.

The start is 400 K at zero field. A field of 1 MV/cm is 0.01 V/\AA, so with $Z=9$ the force is 0.090 eV/\AA. The isothermal entropy change is $-0.161\,k_B$; integrating $\partial m/\partial T$ over the force gives the same value. At 400 K and the final field $C_k=2.91\,k_B$, and the twelve omitted modes raise the total to $14.91\,k_B$. Treating this total as constant in Eq.~(\ref{integral}) gives
\begin{equation}
\Delta T\simeq400\ \text{K}\left[\exp\left(\frac{0.161}{14.91}\right)-1\right]=4.3\ \text{K}.
\end{equation}
The full balance (\ref{balance}) also gives 4.3 K, against 22.8 K for the raw model.

Equation~(\ref{local}) with the final-field heat capacities gives $22.85\times0.1954=4.46$ K, and mode counting gives 4.57 K. These are 3\% and 5\% above the 4.34 K of the entropy balance. Most of the 3\% arises because $T_2=T_1e^x$ makes the rise $T_1(x+x^2/2+\cdots)$, and $x$ is five times larger in the raw run.

The raw number also depends on the description. If three more harmonic modes per cell move, the same crystal gives 11.1 K. Modes that already carry kinetic energy must not be added again; modes that are relaxed statically still have to be added.

\section{Does the heat reach the omitted modes?}

Molecular dynamics tested this with a 15 ps field ramp, using the effective potential for the kept modes alone and the bare coupled potential for the full model. All masses were 40 amu; classical equilibrium averages of coordinates and temperature do not depend on this choice. With kept modes alone the rise was 23.0 K. With all fifteen modes it was 4.4 K averaged over all modes.

That average alone would prove little: 23.0 K confined to three modes out of fifteen would also average to 4.6 K. The kept modes of the full model, measured separately, warmed by 4.2 K. This is one run, and for rings of several hundred cells the kept-mode figure scatters by about 2 K between runs, much more than the average over all modes. It is still far below 23 K, so most of the heat passed to the omitted modes. How evenly it spread among the omitted triplets was not measured. The final mean displacement in the full run was 0.0905 \AA, 3\% below the predicted 0.0936 \AA. This lies within the test's allowance of 0.004 \AA. A likely cause is the preparation: repeatedly redrawing velocities at a finite time step can leave the ring warmer than its nominal 400 K. A final state near 419 K would have a mean displacement of about 0.091 \AA. From a start at 415 K the entropy balance predicts a rise of 4.2 K instead of 4.3 K, so the comparison is insensitive to this offset. The run therefore tests the average temperature rise and the passage of heat out of the kept modes, not the absolute temperature.

\section{Where a constant factor fails}

Near a sharp transition $C_k$ varies strongly within the interval. Consider a separate two-phase model with $n$ classical modes and entropy
\begin{equation}
S=nk_B\ln T-s_0w,\qquad
w=\frac1{1+e^{(T-T_c)/\delta}},
\end{equation}
where $w$ is the ordered fraction, $s_0=0.15\,k_B$ and $\delta=0.2$ K. The field moves $T_c$ from 398 to 408 K, and the start is 400 K, where $w\simeq0$. Complete ordering would require $n\ln(T_2/T_1)=0.15$. For $n=15$ this gives $400(e^{0.01}-1)=4.0$ K, which stays below the new $T_c$, so ordering is complete. For $n=3$ it would give 20.5 K, well above $T_c$, where the disordered phase is the equilibrium one. The raw run instead stops at 8.1 K with $w=3\ln(408.1/400)/0.15\simeq0.4$. Dividing by five yields 1.6 K, less than half the correct 4.0 K. Here the balance (\ref{balance}) is needed; no rescaling by mode count repairs the raw number.

Sudden switching fails differently. The coordinates have no time to move, and $m=0$ at the start, so the field term adds no energy at the step. Energy is then conserved:
\begin{equation}
e_k(T_2,F)+n_ok_BT_2=e_k(T_1,0)+n_ok_BT_1,
\end{equation}
where $e_k$ includes $-Fm$. A slow ramp instead lowers this energy by $\int m\,dF$, so at positive heat capacity the sudden final state is hotter. In the chain the raw rise becomes 41.4 K (41.1 K in dynamics), and the corrected rise 8.0 K. An entropy correction applied to a suddenly switched run answers the wrong question.

\section{Reading the number for a real material}

The parameters have the rough size of BaTiO$_3$: a 64 \AA$^3$ cell, a well 0.0225 eV deep, and a final polarization of 21 $\mu$C/cm$^2$. BaTiO$_3$, however, has a first-order ferroelectric transition near 400 K, while this chain has short-range coupling and no transition. The value 4.3 K therefore illustrates the correction and does not predict the material's response. The field belongs to thin films and is near their rough breakdown range; at half the field the corrected rise is 1.5 K. If a film shares its heat completely with an equal volume of inactive material of the same volumetric heat capacity, the rise is roughly halved.

The correction has its own uncertainties, each sized here with the rest of the model held fixed:
\begin{itemize}
\item \emph{Field-dependent frequencies.} From $S_a$, a relative rise $\delta\omega/\omega$ changes the entropy by $-k_B\delta\omega/\omega$ per mode. A mean rise of 0.1\% in twelve modes adds about $400\times0.012/14.9=0.32$ K, giving 4.7 K.
\item \emph{Quantum freezing.} Rough phonon energies of 0.010, 0.025, 0.040 and 0.065 eV, three modes each, reduce $C_o$ from 12 to $10.8\,k_B$. The heating is again 4.7 K. This leaves the kept modes classical. Their own freezing, about 7\% per mode, would raise it to roughly 4.8 K, and energies of 0.045 and 0.09 eV for the two upper triplets would give about 4.9 K.
\item \emph{Thermal expansion.} With a rough volumetric expansion of $3\times10^{-5}$ K$^{-1}$ and bulk modulus of 160 GPa, the constant-pressure heat capacity is 1.8\% larger. The effect of strain on the entropy change is not included.
\item \emph{Leakage.} An assumed conductivity of $10^{-10}$ S/m heats a thermally isolated film at 0.31 K/s, which is negligible for a millisecond pulse but not for a field held for seconds. A film in good contact with a cooled substrate loses this heat and warms far less.
\end{itemize}

The reported 23 K should therefore be labelled as the response of a three-mode model. A comparison with measurement needs the entropy balance with the missing modes, and a statement of how fast the field was changed. The numerical output below lists the values used.

\section*{Numbers as computed}
\begin{verbatim}
start 400 K; field 1.0 MV/cm; force 0.090 eV/A
mode charge 9.0 e; cell volume 64 A^3; mass 40 amu
bare, effective stiffness 8.87, 5.00 eV/A^2
neighbour coupling 4.0 eV/A^2; quartic 25.0 eV/A^4
omitted stiffnesses [ 6.  9. 12. 16.] eV/A^2
couplings to kept mode [1.8 2.7 3.6 4.8] eV/A^2
uniform well: u 0.173 A, depth 0.0225 eV
factorization: field change of ratio -5.6e-16
u-dependent stiffness: field change of ratio -0.53 %
isothermal entropy change -0.1610 k_B per cell
same from polarization slope -0.1610 k_B per cell
kept heat capacity, zero field 2.601 k_B
kept heat capacity, final field 2.914 k_B
total heat capacity, final field 14.914 k_B
heat-capacity factor 0.1954; mode-count factor 0.2000
raw heating, 3 moving modes 22.848 K
heating, 6 moving modes 11.051 K
corrected heating, 15 moving modes 4.341 K
raw scaled by heat capacities 4.465 K
raw scaled by mode count 4.570 K
corrected heating at half field 1.466 K
grid shifts: raw -3.5e-05 K, corrected -5.7e-06 K
mean u at corrected final state 0.0936 A
polarization at that state 21.08 uC/cm2
MD ramp time 15.3 ps; step 2.55 fs
MD slow heating, kept modes only 22.98 K
MD slow heating, full model, all modes 4.38 K
MD slow heating, full model, kept part 4.16 K
mean u, kept only: MD 0.0890, theory 0.0898 A
mean u, full: MD 0.0905, theory 0.0936 A
sudden raw heating: theory 41.44, MD 41.12 K
sudden corrected heating 8.016 K
two-phase: Tc 398 to 408 K; entropy 0.15 k_B
two-phase heating: raw 8.08, full 4.02 K
two-phase raw divided by five 1.62 K
rough omitted phonon energies [0.01  0.025 0.04  0.065] eV
quantum omitted heat capacity 10.785 k_B
heating with quantum omitted modes 4.725 K
typical kept-mode quantum energy 0.0320 eV
kept-mode quantum heat-capacity scale 7.2 % per mode
omitted frequency rise 0.1 %: heating 4.667 K
volumetric heat capacity 3.22 J/(cm3 K)
rough expansion 3e-05 /K; bulk modulus 160 GPa
constant-pressure heat-capacity excess 1.8 %
assumed leakage conductivity 1e-10 S/m
Joule heating rate 0.31 K/s
\end{verbatim}
